Density of states and group speed in a Kane band

**Question**

Electrons that gain about 1 eV from the field in a silicon transistor are too energetic for a parabolic band. One correction is the Kane relation. For one conduction-band valley it reads

E(1 + αE) = γ,

γ = A(k₁²/m₁ + k₂²/m₂ + k₃²/m₃), with A = ħ²/(2mₑ).

The energy E and the wave vector k are measured from the valley minimum, and k₁ lies along the long axis of the valley. The masses m₁ = m_l and m₂ = m₃ = m_t are pure numbers, in units of the electron mass mₑ. The nonparabolicity is α = 0.5 per eV. "Parabolic" means the same valley with the same masses and α = 0.

For the numerical parts use six equal valleys, m_l = 0.92, m_t = 0.19 and A = 0.0381 eV nm². These masses and α are rough typical values for silicon. Energies are in eV, lengths in nm and speeds in cm/s.

(a) Solve for E(k) and derive the density of states per unit volume, with both spins.

(b) Show that at E = 1 eV the density of states is 2.45 times the parabolic value at the same energy.

(c) Show that at the same energy, and for the same direction of k, the group speed is 0.61 times the parabolic value. What is the ratio if k is held fixed instead?

(d) Find the rms speed over the energy surface. Discuss both ratios for small and large αE.

(e) Evaluate the density of states and the rms speed of silicon at 1 eV in both models.

(f) Scattering is elastic and isotropic, with a constant matrix element. How does nonparabolicity change the mean free path at 1 eV?

(g) Pseudopotential bands of silicon give, at 1 eV, a density of states of 14.8 per eV nm³ and an rms speed of 9.33 × 10⁷ cm/s. Judge the Kane band against them, and say where its assumptions fail.

**Model answer to (a)**

The Kane relation is a quadratic equation for E,

αE² + E − γ = 0.

Its roots are [−1 ± √(1 + 4αγ)]/(2α). The conduction band must have E = 0 at k = 0, where γ = 0, so the plus sign is needed. Multiplying numerator and denominator by 1 + √(1 + 4αγ) gives

E = 2γ/[1 + √(1 + 4αγ)].

This form has a clear parabolic limit: E → γ as α → 0. For α > 0 the denominator exceeds 2, so at a given k the Kane energy lies below the parabolic one. The band rises less steeply than the parabola, and its states are pushed closer together in energy.

To count states, remove the anisotropy by setting kᵢ = √mᵢ qᵢ. Then γ = Aq², and the surface of energy E is a sphere in q space with radius √(γ/A). The volume element changes by

d³k = √(m₁m₂m₃) d³q = m_d^{3/2} d³q, with m_d³ = m_l m_t².

The k-space volume enclosed by the energy surface of one valley is therefore

Ω(E) = (4π/3) m_d^{3/2} (γ/A)^{3/2}.

Each unit of real volume supplies 1/(2π)³ states per unit of k-space volume and per spin. With two spins and N_v valleys, the number of states per volume below E is

N(E) = N_v · 2/(8π³) · Ω(E) = [N_v/(3π²)] (m_d γ/A)^{3/2}.

The density of states is g = dN/dE. The chain rule gives a factor (3/2)√γ from the power and a factor γ′ = dγ/dE from its argument:

g(E) = [N_v/(2π²)] (m_d/A)^{3/2} √γ γ′,

γ = E(1 + αE), γ′ = 1 + 2αE.

**Model answer to (b)**

For α = 0 the last factors become √γ = √E and γ′ = 1. The prefactor contains the valley number and the edge masses, which are the same in both models, so it cancels:

R_g = g_Kane/g_par = √[E(1 + αE)] (1 + 2αE)/√E

R_g = √(1 + αE) (1 + 2αE).

At 1 eV, αE = 0.5, and

R_g = √1.5 × 2 = 1.225 × 2 = 2.45.

The two factors have separate meanings. Reaching 1 eV in the Kane band requires a k larger by √1.5. In a parabolic band the density of states is proportional to k, because the area of the energy surface grows as k² while the distance between surfaces of neighbouring energies shrinks as 1/k. This supplies the factor √1.5. In the Kane band those surfaces are further apart in k space than they would be for a parabolic band at that same k, which supplies the factor 2.

The ratio can be tested without the formula for g. Counting points of a k grid whose energies lie within 0.05 eV of 1 eV, once for each band, gives a ratio of 2.4495, in agreement with the derived value.

**Model answer to (c)**

The group velocity is vᵢ = (1/ħ) ∂E/∂kᵢ. Differentiate both sides of E(1 + αE) = γ(k) with respect to kᵢ:

(1 + 2αE) ∂E/∂kᵢ = 2A kᵢ/mᵢ.

Hence

vᵢ = 2A kᵢ/(ħ mᵢ γ′).

Now fix the direction by writing k = s n, where n is a unit vector. The Kane relation becomes

E(1 + αE) = A s² Σᵢ nᵢ²/mᵢ.

The sum depends on direction but not on α. At equal E and equal n, therefore,

s_Kane/s_par = √(1 + αE).

Every component of k is longer by this factor, while every component of v is also divided by γ′. The two velocity vectors are parallel, and their lengths have the ratio

R_v = √(1 + αE)/(1 + 2αE).

At 1 eV this is 1.225/2 = 0.61. The ratio contains neither the direction nor the masses, although the speeds themselves depend on both. Finite differences of E(k) along twelve random directions confirm it, with a mean ratio of 0.6124.

If k is held fixed, the longer wave vector no longer helps, and the ratio is

v_Kane/v_par = 1/(1 + 2αE) = 0.50,

where E = 1 eV is still the Kane energy. The parabolic electron with this k has energy γ = 1 × 1.5 = 1.5 eV. The two electrons then differ in energy, so the value 0.61 belongs to the comparison at equal energy and 0.50 to the comparison at equal k.

The product of the two equal-energy ratios is simple:

R_g R_v = 1 + αE = 1.5.

The factor γ′ has cancelled. What remains is the growth of the area of the energy surface, since all its lengths grow by √(1 + αE). The quantity g times v, which sets the flux carried by a filled energy interval in a given direction, thus rises even though each electron is slower.

**Model answer to (d)**

The average is over all states at energy E. In q space these states fill a thin spherical shell uniformly, so the three components have equal mean squares:

⟨qᵢ²⟩ = γ/(3A).

With kᵢ² = mᵢqᵢ², the velocity formula gives

⟨v²⟩ = [4A²/(ħ²γ′²)] Σᵢ ⟨qᵢ²⟩/mᵢ

⟨v²⟩ = [4Aγ/(3ħ²γ′²)] (1/m_l + 2/m_t).

Define the conductivity mass m_c by 3/m_c = 1/m_l + 2/m_t. Then

v_rms = (2/ħ) √(Aγ/m_c)/γ′.

Its ratio to the parabolic value is again R_v, as it must be, because R_v is the same in every direction.

For αE ≪ 1, use √(1 + αE) ≈ 1 + αE/2 and keep first-order terms:

R_g ≈ 1 + (5/2)αE,

R_v ≈ 1 + αE/2 − 2αE = 1 − (3/2)αE.

At αE = 0.5 these would give 2.25 and 0.25. The expansion is tolerable for the density of states and useless for the speed, so the full expressions are needed at 1 eV.

For αE ≫ 1,

R_g → 2(αE)^{3/2}, R_v → 1/(2√(αE)).

The parabolic speed grows as √E, so the Kane speed must approach a constant. To see how, write γ in terms of γ′:

γ′² − 1 = 4αE + 4α²E² = 4αγ.

Substituting γ = (γ′² − 1)/(4α) into the rms speed gives

v_rms² = v_∞² (1 − 1/γ′²), with v_∞ = (1/ħ) √[A/(α m_c)].

At 1 eV, γ′ = 2 and v_rms = √0.75 v_∞ = 0.87 v_∞. The Kane electron already has most of the speed this band can ever give it. Further energy goes mainly into a larger wave vector. This ceiling is a property of the Kane relation with fixed α, not a law for a crystal.

The dependence on α follows from the logarithmic derivatives at fixed E:

d ln R_g/d ln α = αE/[2(1 + αE)] + 2αE/(1 + 2αE) = 0.17 + 0.50 = 0.67,

d ln R_v/d ln α = 0.17 − 0.50 = −0.33.

A small relative error in α therefore enters the density-of-states ratio with weight 2/3 and the speed ratio with weight −1/3.

**Model answer to (e)**

The two averages of the mass are

m_d = (0.92 × 0.19²)^{1/3} = 0.321,

m_c = 3/(1/0.92 + 2/0.19) = 0.258.

They differ because the density of states measures a volume in k space, while the mean square speed weights the inverse masses.

For the parabolic band at 1 eV, √γ γ′ = 1 eV^{1/2}. With m_d/A = 0.3214/0.0381 = 8.44 per eV nm²,

g_par = [6/(2π²)] × 8.44^{3/2} = 0.304 × 24.5 = 7.45 per eV nm³.

The Kane value is

g_Kane = 2.449 × 7.45 = 18.2 per eV nm³,

or 1.82 × 10²² per eV cm³.

For the speed, 2√(A/m_c) = 2√(0.0381/0.2583) = 0.768 eV^{1/2} nm. Multiplying by √E = 1 eV^{1/2} and dividing by ħ gives

v_par = 1.167 × 10⁸ cm/s,

v_Kane = 0.6124 × 1.167 × 10⁸ = 7.15 × 10⁷ cm/s.

The limiting speed from part (d) is 7.15 × 10⁷/0.866 = 8.25 × 10⁷ cm/s.

At 0.5 eV, where αE = 0.25, the ratios are milder: R_g = √1.25 × 1.5 = 1.68 and R_v = √1.25/1.5 = 0.75. The density of states rises from 5.27 to 8.83 per eV nm³, and the rms speed falls from 8.25 × 10⁷ to 6.15 × 10⁷ cm/s.

**Model answer to (f)**

By the golden rule, the scattering rate is the squared matrix element times the density of final states, with constant factors. If scattering conserves spin, half of g is available in both models, and that half cancels from the ratio. For a constant matrix element and elastic scattering,

1/τ ∝ g(E).

Isotropic scattering makes the final direction independent of the initial one, so the momentum relaxation time equals τ. Taking the mean free path as λ = v_rms τ,

λ_Kane/λ_par = R_v/R_g = 1/(1 + 2αE)² = 1/4.

The square roots cancel. The electron is slower by 0.61 and is scattered 2.45 times as often; both effects shorten its path. The comparison holds the matrix element fixed. If that constant is instead refitted to transport data for each band model, the factor 1/4 no longer applies.

Phonon scattering is not strictly elastic. For emission of a phonon of roughly 0.06 eV, the final energy is 0.94 eV, where

R_g = √1.47 × 1.94 = 2.35.

This is 4% below the elastic value, so the elastic approximation is a minor source of error in this ratio at 1 eV.

**Model answer to (g)**

The reference values come from a local empirical pseudopotential, with all conduction bands included and states collected within 0.1 eV of the stated energy. Spin-orbit coupling is left out and the form factors are fitted, so this is a better-resolved model of the bands, not an exact result. Going from a coarser to a finer k grid changed its densities and speeds by at most 1.4%. Halving the energy window lowers the density of states at 1 eV by about 1%, and roughly doubling the number of plane waves moves the gap and the energies at X and L by at most 4 meV. For this set of form factors the densities and speeds are therefore converged to about 3%. For the density of states the choice of form factors matters more: another local set for silicon (−0.2241, 0.0551 and 0.0724 Ry) gives 16.0 per eV nm³ and 9.07 × 10⁷ cm/s at 1 eV. The Kane density of states is then 14% too high, not the 23% found below.

At 1 eV the comparison is:

• Density of states: parabolic 7.45, Kane 18.2, full bands 14.8 per eV nm³.

• Rms speed: parabolic 11.7, Kane 7.15, full bands 9.33, in 10⁷ cm/s.

Relative to the full bands, the parabolic density of states is 50% too low and the Kane density 23% too high. The parabolic speed is 25% too high and the Kane speed 23% too low. The Kane correction has the right direction in both quantities but overshoots. For the speed, its error is nearly as large as the one it was meant to remove.

Stated as ratios to the parabolic band of part (e), the full bands give 14.8/7.45 = 1.99 for the density of states and 9.33/11.67 = 0.80 for the speed, in place of 2.45 and 0.61. Under the scattering assumptions of part (f), the mean free path would be shortened to 0.80/1.99 = 0.40 of its parabolic value (0.36 with the other set of form factors), not to 0.25.

Part of the difference comes from the edge masses, since the pseudopotential bands have 0.872 and 0.185 rather than 0.92 and 0.19. The density of states is proportional to √m_l m_t, so this change lowers the Kane value by 5%, to about 17.3 per eV nm³. That is still 17% above the full-band value. The same change raises the Kane speed by only 1.5%. Mass differences therefore do not account for the disagreement.

The full-band speed also exceeds the limit v_∞ = 8.25 × 10⁷ cm/s. With these masses and α = 0.5 per eV, no energy whatever would bring the Kane speed up to the full-band value. A different α could raise the speed, but one parameter need not fit both quantities.

The geometry shows why a single ellipsoid is under strain. Along its long axis the Kane surface at 1 eV extends to

k_l = √(m_l γ/A) = √(0.92 × 1.5/0.0381) = 6.02 per nm.

The zone-boundary point X lies only about 1.74 per nm from the minimum. The ellipsoid overshoots it by a factor of 3.5. The Kane energy at X is just 0.118 eV, close to the 0.126 eV of the pseudopotential bands. Above that energy the ellipsoid runs past the point where the lowest conduction band meets the next one, and an expansion of one band about one minimum no longer describes the energy surface. This is not the only fault. At wave vectors where the Kane relation gives 1 eV, the lowest pseudopotential band lies at about 1.4 eV along the axis toward Γ, and, perpendicular to the axis, at about 1.3 eV along [010] but 0.5 eV along [011]. The surface is strongly warped, which an ellipsoid with one α cannot represent. The L minimum, at 1.055 eV in the pseudopotential bands, has no counterpart in the six-valley model, but it matters little in these bands. It enters the 1 eV values only through the width of the energy window, where it supplies about 1% of the states. Those states raise the full-band density, so they cannot explain why the Kane density is too high. The small share depends on L lying just above 1 eV; its position in real silicon is uncertain by about a tenth of an eV or more, and if it lies below 1 eV the L valleys contribute more.

At 0.5 eV the Kane density of states is about 5% below the full-band value and the speed 8 to 10% below (a denser sampling of k space lowers the full-band speed listed in the output by about 2%); with the other set of form factors the two differences are about 11% and 6 to 7%. The ellipsoid has passed X there too, so this closer agreement does not restore the derivation. The error in the density of states also changes sign between 0.5 and 1 eV, so a small error at one energy in between is no proof of a good fit over the whole range.

In a real transistor, electrons under hot-carrier stress have a spread of energies, and 1 eV is a representative high value, not the energy of every carrier. It lies well below the barrier of roughly 3 eV from silicon into SiO₂. It is also slightly below the real silicon gap of roughly 1.1 eV, the least energy needed to create an electron–hole pair. The pseudopotential gap is only 0.824 eV, so these bands should not be used unadjusted to place the onset of pair creation. Confinement in the inversion layer and strain alter the valleys further and are not included in any number above. For bulk silicon at 1 eV, replacing the Kane valleys by the full bands, while keeping the parabolic band of part (e) as the reference, moves the density-of-states ratio from 2.45 to about 2.0 or 2.15 for the two sets of form factors, and the speed ratio from 0.61 to about 0.8. The values 2.45 and 0.61 are correct for the Kane band as defined; as estimates for silicon they carry errors of this size. The numerical output below lists the values for both energies.

Values computed for the example and the checks

```
INPUTS (silicon values are rough typical ones)
nonparabolicity alpha            0.50 per eV
energy above band edge           1.00 eV
longitudinal, transverse mass    0.92, 0.19 m_e
number of valleys                6
lattice constant                 0.543 nm
RATIOS KANE / PARABOLIC
density of states, formula       2.4495
density of states, counted       2.4495
speed at equal energy, formula   0.6124
speed at equal energy, numeric   0.6124
speed at equal k, numeric        0.5000
parabolic energy at that k       1.5000 eV
mean free path (g-limited)       0.2500
SILICON EXAMPLE, CLOSED FORMS
density-of-states mass           0.3214 m_e
conductivity mass                0.2583 m_e
hbar^2/(2 m_e)                   0.038100 eV nm^2
at 0.5 eV: DOS parabolic        5.267 per eV nm^3
at 0.5 eV: DOS Kane             8.833 per eV nm^3
at 0.5 eV: rms speed parabolic  8.251e+07 cm/s
at 0.5 eV: rms speed Kane       6.150e+07 cm/s
at 1.0 eV: DOS parabolic        7.449 per eV nm^3
at 1.0 eV: DOS Kane             18.246 per eV nm^3
at 1.0 eV: rms speed parabolic  1.167e+08 cm/s
at 1.0 eV: rms speed Kane       7.146e+07 cm/s
LIMITS OF THE ELLIPSOID
longitudinal reach at 1 eV       6.018 per nm
valley to X (0.15 x 2pi/a)       1.736 per nm
Kane energy at X                 0.118 eV
PSEUDOPOTENTIAL BANDS OF SILICON
form factors at G^2 = 3, 8, 11   -0.21, 0.04, 0.08 Ry
plane waves                      113
minimum on Gamma-X line          0.853 x 2pi/a
edge masses long., trans.        0.872, 0.185 m_e
indirect gap                     0.824 eV
X above band edge                0.126 eV
L above band edge                1.055 eV
at 0.5 eV: full-band DOS        9.30 per eV nm^3
at 0.5 eV: full-band rms speed  6.87e+07 cm/s
at 0.5 eV: DOS Kane/full        0.95
at 0.5 eV: speed Kane/full      0.90
at 1.0 eV: full-band DOS        14.80 per eV nm^3
at 1.0 eV: full-band rms speed  9.33e+07 cm/s
at 1.0 eV: DOS Kane/full        1.23
at 1.0 eV: speed Kane/full      0.77
energy window of full-band DOS   +-0.1 eV
largest change, coarser k grid   1.4 percent
```
